Can a ballistic transistor switch more steeply than the thermionic limit?

**Question**

I keep meeting the statement that a transistor needs at least (kT/q) ln 10 of gate voltage, about 60 mV at room temperature, to change its subthreshold current by a factor of ten. The kT made me think of electrons colliding with a warm lattice. Suppose the channel is so short and clean that electrons cross it without scattering. They then exchange no energy with the lattice on the way. Shouldn't a small rise of the barrier stop them all at once, so that the current drops much faster than a decade per 60 mV? If not, where does the temperature come in, and what would one have to change to beat the limit?

**Answer**

The temperature comes in at the source, before the electrons reach the channel. The source is a reservoir in thermal equilibrium, and the electrons it launches have a spread of energies with a thermal tail. The barrier passes the part of the tail that lies above its top. Removing collisions in the channel does nothing to that tail. To see that this gives a limit, and under which conditions, we need the current as a function of barrier height.

**The current over the barrier**

Let q > 0 be the elementary charge, so an electron carries −q. Let U be the electron energy at the top of the barrier, measured from the source Fermi level, and let ε = E − U be the energy above the top. The drain Fermi level is at −qV_D, with V_D > 0. The two contacts have the same temperature T and occupations

f_S = 1/[1 + e^((U+ε)/kT)]
f_D = 1/[1 + e^((U+ε+qV_D)/kT)].

Consider one transverse mode. Its forward-moving states contribute a current 2q∫(dk/2π) v f, where the 2 counts spin. Since v dk = dE/ħ, this equals (2q/h)∫f dE: the velocity cancels the density of states. The drain sends the opposite current. Summing over modes gives

I = (2q/h) ∫₀^∞ M(ε) (f_S − f_D) dε.

M(ε) ≥ 0 is the number of open modes times their transmission. I assume three things here. The source can supply electrons at every energy above U. Electrons with ε < 0 are stopped, so there is no tunnelling. And M depends on ε alone, which means that the gate shifts the barrier without reshaping it.

For a thin film of width W with one parabolic subband, effective mass m and g equivalent valleys, a mode is open when ħ²k_y²/2m < ε. The allowed k_y are spaced by 2π/W and fill the range from −√(2mε)/ħ to +√(2mε)/ħ. Their number, times g, is

M = W g √(2mε)/(πħ) for ballistic transport.

**How fast the current can fall**

Now raise U at fixed V_D. Both occupations depend on U + ε, and differentiating a Fermi function gives

∂f/∂U = −f(1 − f)/kT.

Therefore

−dI/dU = (2q/h)(1/kT) ∫₀^∞ M [f_S(1 − f_S) − f_D(1 − f_D)] dε.

The bracket factors:

f_S − f_D − (f_S² − f_D²) = (f_S − f_D)(1 − f_S − f_D).

Dividing by I, we find

−d ln I/dU = A/kT,
A = ∫M(f_S − f_D)(1 − f_S − f_D)dε / ∫M(f_S − f_D)dε.

Because V_D > 0, f_S is larger than f_D at every energy, so the weight M(f_S − f_D) is never negative. A is thus an average of 1 − f_S − f_D. Occupations are positive, so this quantity is below 1, and so is A. The current cannot fall faster than by a factor e per kT of barrier height, whatever M(ε) is. Nothing in this argument asked whether M contained scattering.

Far below threshold the occupations above the barrier are small and the result becomes transparent. Then f_S ≈ e^(−(U+ε)/kT), and f_D is smaller by e^(−qV_D/kT), so

I = (2q/h) e^(−U/kT) (1 − e^(−qV_D/kT)) ∫₀^∞ M(ε) e^(−ε/kT) dε.

The barrier height sits in the first exponential. Everything about the channel sits in the last integral, which does not depend on U. For the ballistic film we use 2q/h = q/(πħ) and ∫₀^∞√ε e^(−ε/kT)dε = (√π/2)(kT)^(3/2). This gives

I/W = J₀ e^(−U/kT)(1 − e^(−qV_D/kT)),
J₀ = q g √(2m) (kT)^(3/2)/(2π^(3/2)ħ²).

A small drain voltage offers no escape. When qV_D ≪ kT, f_S − f_D ≈ (qV_D/kT) f(1 − f), and A becomes the average of 1 − 2f. That is again below 1.

**From barrier height to gate voltage**

We control V_G, not U. Let ψ be the electrostatic potential at the barrier top, so that U = U₀ − qψ. The gate, source and drain couple to this point through capacitances C_G, C_S and C_D. With N electrons there, and the source as voltage reference, charge balance reads

C_G(V_G − ψ) + C_D(V_D − ψ) − C_S ψ = qN.

Raising the barrier reduces N, so define C_Q = −q² dN/dU ≥ 0. Since dU = −q dψ, we have q dN = C_Q dψ. Differentiating the balance at fixed V_D gives

C_G dV_G − (C_G + C_S + C_D) dψ = C_Q dψ,

and hence

α = dψ/dV_G = C_G/(C_G + C_S + C_D + C_Q).

With positive capacitances α ≤ 1: the barrier moves by at most 1 meV per millivolt on the gate.

For the ballistic film, source electrons fill the forward-moving half of the states and drain electrons the other half. The total two-dimensional density of states, including spin, is gm/(πħ²), so per unit area

N = [gm/(2πħ²)] ∫₀^∞ (f_S + f_D) dε.

In the derivative with respect to U, ∂f/∂U may be replaced by ∂f/∂ε. The integral then leaves minus the occupations at ε = 0, and

C_Q = q² gm [f_S + f_D]_(ε=0)/(2πħ²) per unit area.

The swing S is the gate voltage per decade of current. Because d ln I/dV_G = (−A/kT)(−qα), and ln I = ln 10 · log₁₀I,

S = dV_G/d log₁₀I = (kT/q) ln 10/(αA) ≥ (kT/q) ln 10.

The inequality applies wherever the current rises with gate voltage. At 300 K, kT = 25.85 meV, and the bound is 25.85 mV × 2.3026 = 59.5 mV per decade. Five decades need at least 0.298 V.

**What scattering does change**

Take elastic scattering with mean free path λ for backscattering, in a channel of length L. At a given energy let F₊ and F₋ be the forward and backward fluxes. Scattering turns each into the other:

dF₊/dx = −(F₊ − F₋)/λ,
dF₋/dx = −(F₊ − F₋)/λ.

Subtracting shows that the net flux J = F₊ − F₋ is constant, so F₊ falls linearly, by JL/λ in total. If nothing enters from the drain, F₋(L) = 0 and F₊(L) = J. Hence F₊(0) = J(1 + L/λ), and the transmitted fraction is

J/F₊(0) = λ/(λ + L).

If λ depends on ε alone, this fraction is simply a factor in M(ε). It lowers the current, and the bound is unchanged. So in this model a ballistic channel gives more current at the same barrier height, but no steeper limit.

**Numbers for a silicon film**

Consider a double-gate silicon film at 300 K with a 15 nm channel and a 4 nm body. The lowest subband has g = 2 and an in-plane mass of 0.19 free-electron masses. Each gate has an oxide equivalent to 1 nm of SiO₂ (relative permittivity 3.9), so C_G = 6.91 μF/cm² for the two together. I take 90% of the electrostatic capacitance C_G + C_S + C_D to belong to the gate, 4% to the drain and 6% to the source. Further, V_D = 0.5 V and U₀ = 0.35 eV.

At V_G = 0 the channel charge is negligible, and the drain lowers the barrier to U = 0.35 − 0.04 × 0.5 = 0.33 eV. With J₀ = 406 μA/μm,

I/W = 406 × e^(−0.330/0.02585) = 1.16 × 10⁻³ μA/μm.

At higher gate voltage N matters, so I solved the charge balance numerically for U, integrated the current on an energy grid, and obtained S from small changes of V_G. The ballistic results are:

V_G (V) | U (eV) | I/W (μA/μm) | α | A | S (mV/decade)
0.0 | 0.330 | 0.00116 | 0.900 | 1.000 | 66.1
0.2 | 0.150 | 1.22 | 0.896 | 0.999 | 66.5
0.3 | 0.064 | 33.8 | 0.796 | 0.971 | 77.0
0.4 | 0.000 | 312 | 0.492 | 0.790 | 153
0.5 | −0.042 | 941 | 0.377 | 0.564 | 280

In the off state S is 59.5/0.900 = 66.1 mV per decade. The excess over the limit is the imperfect grip of the gate. At 0.3 V, both factors have dropped: 59.5/(0.796 × 0.971) = 77.0. Channel charge now screens the gate, and the states above the barrier are no longer nearly empty. From 0 to 0.3 V the current grows by 33.8/0.00116 ≈ 2.9 × 10⁴, or 4.5 decades. A device at the limit would gain 5.0 decades over the same interval.

The rows from 0.3 V upward leave out two effects. First, C_G counts only the oxide. The electrons sit inside the film, not at its surfaces, and this costs an extra potential drop. A first-order estimate of that drop lowers the current by about 5% at 0.3 V and 23% at 0.5 V. It leaves the off state unchanged. Second, higher subbands add both charge and current. With both effects included, and the body treated as an infinite well, the current is about 5% higher than in the table at 0.3 V and about a quarter lower at 0.5 V. These two figures depend on the subband spacing, which a finite oxide barrier reduces (see the last section).

The table stops at 0.5 V for a reason. I place the conduction-band edge of the source 0.05 eV below its Fermi level. Once U falls below −0.05 eV there is no barrier left above the source band, and the assumed supply of electrons at every energy above U fails.

Now add scattering with λ = 15 nm × √(ε/kT), and compare at the same barrier height. To isolate the transport, set α = 1. At U = 0.33 eV, scattering reduces the current to 0.506 of its ballistic value, while both swings are 59.5 mV per decade. Half the current is lost and the slope stays where it was.

Near threshold, at U = 0.05 eV, the swings are 62.4 mV per decade without scattering and 61.9 with it. The scattered channel is slightly steeper. The reason is in A: transmission here grows with ε, so scattering shifts the weight towards higher energies, where f_S + f_D is smaller. The average of 1 − f_S − f_D therefore rises. It still cannot pass 1.

**What would beat the limit**

The proof shows which assumptions to attack. One is the unlimited thermal tail. Suppose the source band ends at a fixed energy E_t, a distance w = E_t − U above the barrier top. For one mode with constant transmission, far below threshold and with negligible drain emission,

I ∝ ∫_U^(E_t) e^(−E/kT)dE = kT(e^(−U/kT) − e^(−E_t/kT)).

Differentiating the logarithm gives

−d ln I/dU = (1/kT) e^(−U/kT)/(e^(−U/kT) − e^(−E_t/kT)) = 1/{kT[1 − e^(−w/kT)]},

so at α = 1

S = (kT/q) ln 10 [1 − e^(−w/kT)].

This is below the usual limit. For w = 20 meV at 300 K it is 59.5 × (1 − e^(−0.774)) = 32.1 mV per decade. In terms of ε, the upper limit of the current integral is now E_t − U, and it moves when the gate acts. The earlier derivation had no such moving limit. The constant transmission cancels from the slope, so it need not be 1: the gain comes from filtering the source, not from ballistic transport. Inelastic scattering between the filter and the barrier top is another matter: it can refill the missing tail and so undo the gain. The filter also has a limited range. Lowering the barrier increases w, and once w ≫ kT the ordinary limit returns.

Another assumption to attack is positive capacitance. If the gate insulator could be held stably at a negative capacitance C_G = −|C_G|, and the remaining capacitances added up to C_r < |C_G|, then α = |C_G|/(|C_G| − C_r) would exceed 1. The thermal tail would be unchanged, but the barrier would move by more than qV_G. Cooling does something different: it lowers the limit itself in proportion to T. Heating raises it, to 71.0 mV per decade at 358 K. The swing of a real device stops following the limit at some low temperature, for example when tunnelling takes over or when disorder leaves a tail of states below the band edge. For the 15 nm model barrier described in the next section, the swing levels off near 24 mV per decade below about 100 K, although the limit at 77 K is 15.3.

**How far this describes a real transistor**

The dimensions above are roughly those of scaled silicon devices. The capacitance shares are round guesses, and somewhat favourable ones: solving Laplace's equation for an empty film of these dimensions between abrupt contacts gives the gate a share of about 85%, which would make the off-state swing about 70 mV per decade instead of 66. Full ballisticity is an idealization for silicon at room temperature. With the rough mean free path used here, dropping it halves the off current at fixed barrier height and leaves the subthreshold slope alone. The factor of one half counts backscattering over the whole 15 nm. If only the part of the channel near the barrier top counts, the loss is smaller: the ratio is 0.60 for a length of 10 nm and 0.78 for 4 nm, roughly the stretch within kT of the top in the Laplace profile.

Source-to-drain tunnelling does move the slope, and it lies outside the proof because electrons then pass with ε < 0. To estimate it, I used a symmetric barrier of shape 1/cosh²(x/a), rising 0.38 eV above the source band edge, with its known quantum transmission. I integrated over the source distribution, neglected drain emission, and varied the height at fixed width, again with α = 1. For a width at half height of 15 nm, the current is 1.33 times the classical over-barrier value and the swing is 60.7 mV per decade. At 10 nm the swing is 62.5. At 7 nm the current is 4.0 times the classical value and the swing is 67.0. In this model tunnelling makes the switching worse, and increasingly so as the barrier gets thinner. A real barrier is distorted by the drain, so these are estimates of size. The width at half height is also not the channel length: between abrupt contacts, the barrier in the 15 nm channel is only about 10 nm wide at half height. Its shape differs from the model too, and the current comes out at about 1.4 times the classical value.

The following corrections hardly move the off-state swing for these parameters. Treating the body as an infinite well puts the next subbands 77 and 98 meV above the first. Including them, with their anisotropic masses, raises the off current by 12% at fixed U. It leaves the swing at 59.5 mV per decade for α = 1, since they only change M(ε). The 12% is sensitive to the well model: with a finite oxide barrier of 3.1 eV and an oxide mass of 0.4 to 0.5 free-electron masses, the spacings become about 71 and 62 to 65 meV and the off current rises by about a third. Interface traps add a capacitance beside C_Q. A density of 10¹¹ per cm² and eV at each interface adds about 0.3 mV per decade. Band-to-band tunnelling into the drain requires the channel valence band to reach the drain conduction band. With a gap of 1.12 eV, the channel valence edge is at 0.33 − 1.12 = −0.79 eV in the off state. The drain conduction edge is at −0.05 − 0.50 = −0.55 eV, so the bands miss each other by 0.24 eV.

I have left out gate leakage, inelastic scattering and non-parabolic bands. Leakage deserves particular care: a current that bypasses the barrier can set a floor under the off current, and the bound says nothing about that floor.

So your picture of a barrier that stops all the electrons at once would need a source that launches them all at nearly one energy. A clean channel preserves the energies it receives, and an ordinary warm contact supplies a thermal spread.

Numbers in the example were calculated in double precision.
